# Interference of mass and force-constant scattering of phonons at point defects: a numerical check

```python
"""Result under test: a point defect changes one mass by m = dM/M and the
springs around it by f = dK/K. Long-wave Born amplitude (scalar cubic model):
    W/(M w^2) = -m + 2 f cos(theta)
The cross term in m*f shapes the angular distribution but drops out of
    total rate     = c Omega0 w^4/(4 pi v^3) * (m^2 + 4 f^2/3),
while it survives in the momentum-relaxing (transport) rate,
    transport rate = c Omega0 w^4/(4 pi v^3) * (m^2 + 4 f^2/3 + 4 m f/3).
c: defect site fraction, Omega0: volume per atom, v: sound speed, w: angular
frequency. Lattice tests use units M = K = a = 1, so that v = 1."""
import numpy as np
from scipy import constants as const


def sphere_grid(n_mu, n_phi):
    """Directions and weights (sum 1) for averages over the sphere."""
    mu, w = np.polynomial.legendre.leggauss(n_mu)
    phi = 2 * np.pi * (np.arange(n_phi) + 0.5) / n_phi
    mu_g, phi_g = np.meshgrid(mu, phi, indexing="ij")
    sin_g = np.sqrt(1 - mu_g**2)
    dirs = np.stack([sin_g * np.cos(phi_g), sin_g * np.sin(phi_g), mu_g], -1)
    weights = np.repeat(w / 2 / n_phi, n_phi)
    return dirs.reshape(-1, 3), weights


def dynamical(kvec, bonds, springs):
    return np.einsum("nb,bij->nij", 1 - np.cos(kvec @ bonds.T), springs)


def frequency_shell(dirs, w2, branch, bonds, springs):
    """Wave vectors of one branch with squared frequency w2, their
    polarizations, and the density of states in w2 per unit mean weight."""
    tiny = 1e-3
    c2 = np.linalg.eigvalsh(dynamical(tiny * dirs, bonds, springs))
    k = np.sqrt(w2 / (c2[:, branch] / tiny**2))
    for _ in range(8):
        kvec = k[:, None] * dirs
        lam, vec = np.linalg.eigh(dynamical(kvec, bonds, springs))
        e = vec[:, :, branch]
        grad = np.einsum("nb,bij->nij",
                         np.sin(kvec @ bonds.T) * (dirs @ bonds.T), springs)
        slope = np.einsum("ni,nij,nj->n", e, grad, e)
        k = k - (lam[:, branch] - w2) / slope
    density = 4 * np.pi * k**2 / slope / (2 * np.pi)**3
    return k[:, None] * dirs, e, density


# ---- general vector lattice: random defects, with and without inversion ----
nn = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1]], float)
nn = np.vstack([nn, -nn])
diag = np.array([[1, 1, 0], [1, -1, 0], [1, 0, 1],
                 [1, 0, -1], [0, 1, 1], [0, 1, -1]], float)
diag = np.vstack([diag, -diag])
host_bonds = np.vstack([nn, diag])
host_springs = np.array(
    [np.outer(b, b) + 0.35 * (np.eye(3) - np.outer(b, b)) for b in nn]
    + [0.3 * np.outer(b, b) / 2 for b in diag])


def jump(kvec, start, end):
    """Plane-wave difference across a spring; start None = fixed frame."""
    value = np.exp(1j * (kvec @ end))
    return value if start is None else value - np.exp(1j * (kvec @ start))


def interference(defect, q):
    """Normalized mass-force cross term: net and absolute, over all final
    states with the frequency of the incoming phonon."""
    dirs, wt = sphere_grid(10, 20)
    kin = q * np.array([0.36, 0.48, 0.80])
    lam, vec = np.linalg.eigh(
        dynamical(kin[None], host_bonds, host_springs)[0])
    w2, e_in = lam[1], vec[:, 1]
    mm = ff = net = absolute = 0.0
    for branch in range(3):
        kout, e_out, dens = frequency_shell(dirs, w2, branch,
                                            host_bonds, host_springs)
        mass = -w2 * (e_out @ e_in)
        force = sum(np.conj(jump(kout, a, b)) * jump(kin, a, b)
                    * (e_out @ s @ e_in) for a, b, s in defect)
        p = wt * dens
        mm += np.sum(p * mass**2)
        ff += np.sum(p * abs(force)**2)
        net += np.sum(p * mass * force.real)
        absolute += np.sum(p * abs(mass * force.real))
    norm = np.sqrt(mm * ff)
    return net / norm, absolute / norm


rng = np.random.default_rng(4)
lopsided = []
for start, end in [((0, 0, 0), (1, 0, 0)), ((0, 0, 0), (0, 1, 1)),
                   ((1, 0, 0), (0, 1, 0))]:
    r = rng.normal(size=(3, 3))
    lopsided.append((np.array(start, float), np.array(end, float),
                     np.eye(3) + 0.3 * (r + r.T)))
symmetric = lopsided + [(-a, -b, s) for a, b, s in lopsided]
pinned = [(None, np.zeros(3), np.diag([1.0, 1.3, 0.8]))]
net_sym, abs_sym = interference(symmetric, 0.1)
net_sym_half, _ = interference(symmetric, 0.05)
net_lop, abs_lop = interference(lopsided, 0.1)
net_lop_half, _ = interference(lopsided, 0.05)
net_pin, _ = interference(pinned, 0.1)
assert abs_sym > 0.1 and abs_lop > 0.1      # interference at single angles
assert abs(net_sym) < 0.02 and abs(net_lop) < 0.02
assert abs(net_sym / net_sym_half - 4) < 0.4   # remainder falls as k^2
assert abs(net_lop / net_lop_half - 4) < 0.4   # also without inversion
assert abs(net_pin) > 0.3                   # control: no translation symmetry

# ---- scalar cubic model: amplitude, total rate, Boltzmann transport rate ----
m, f = 1.6, -0.1
total_bracket = m**2 + 4 * f**2 / 3
transport_bracket = total_bracket + 4 * m * f / 3
dirs, wt = sphere_grid(8, 16)
k_small = 0.01
differences = np.exp(1j * k_small * dirs @ nn.T) - 1
amplitude = -m + f * (differences.conj() @ differences.T) / k_small**2
assert np.max(abs(amplitude - (-m + 2 * f * dirs @ dirs.T))) < 1e-3
kernel = abs(amplitude)**2
out_rate = kernel @ wt
assert np.max(abs(out_rate / total_bracket - 1)) < 1e-3
collision = np.diag(out_rate) - kernel * wt[None, :]
response = np.linalg.lstsq(collision, dirs[:, 2], rcond=1e-8)[0]
boltzmann_rate = 1 / (3 * np.sum(wt * dirs[:, 2] * response))
assert abs(boltzmann_rate / transport_bracket - 1) < 1e-3

# ---- lattice Green function on a deformed, pole-free zone contour ----
sites = np.vstack([np.zeros((1, 3)), nn])


def green_matrix(w2, n=128, shift=-1.0):
    t = 2 * np.pi * np.arange(n) / n
    k = t + 1j * shift * np.sin(t)
    jac = (1 + 1j * shift * np.cos(t)) / n
    band = 2 - 2 * np.cos(k)
    inv = 1 / (w2 - band[:, None, None] - band[None, :, None]
               - band[None, None, :])
    waves = np.stack([jac * np.cos(k * r) for r in range(3)], -1)
    g = np.tensordot(waves, inv @ waves, axes=(0, 1))
    g = np.tensordot(waves, g, axes=(0, 1))
    d = abs(sites[:, None] - sites[None]).astype(int)
    return g[d[..., 0], d[..., 1], d[..., 2]]


def mass_matrix(dm, w2):
    v = np.zeros((7, 7))
    v[0, 0] = -dm * w2
    return v


def spring_matrix(df):
    v = np.zeros((7, 7))
    for j in range(1, 7):
        v[0, 0] += df
        v[j, j] += df
        v[0, j] -= df
        v[j, 0] -= df
    return v


def incoming(w2, axes):
    """Wave vector with equal components along the first `axes` axes."""
    k = np.zeros(3)
    k[:axes] = np.arccos(1 - w2 / (2 * axes))
    return k


deviation = {}
for w in (0.3, 0.5, 1.5):
    w2 = w**2
    g = green_matrix(w2)
    vm, vf = mass_matrix(0.3, w2), spring_matrix(0.4)
    for axes in (1, 3):
        wave = np.exp(1j * sites @ incoming(w2, axes))
        cross = -(wave.conj() @ (vm @ g @ vf + vf @ g @ vm) @ wave).imag
        predicted = -g[0, 0].imag * (-0.3 * 0.4 * w2**3 / 3)
        assert abs(cross / predicted - 1) < 1e-4
    v = vm + vf
    born = -(wave.conj() @ v @ g @ v @ wave).imag / w
    long_wave = w**4 / (4 * np.pi) * (0.3**2 + 4 * 0.4**2 / 3)
    deviation[w] = abs(born / long_wave - 1)
assert deviation[0.3] < 0.03 and deviation[0.3] < 0.5 * deviation[0.5]

# ---- worked example: rough values, dilute germanium in silicon regime ----
fraction = 0.01
volume = 0.020e-27
speeds = np.array([9.0e3, 5.4e3])
degeneracy = np.array([1, 2])
v_mean = (np.sum(degeneracy / speeds**3) / 3)**(-1 / 3)
freq = 1e12
omega = 2 * np.pi * freq
spacing = volume**(1 / 3)
ka = omega * spacing / v_mean
prefactor = fraction * volume * omega**4 / (4 * np.pi * v_mean**3)
rate_total = prefactor * total_bracket
rate_transport = prefactor * transport_bracket

# full T matrix at the example's frequency, and the optical theorem
g_example = green_matrix(ka**2)
k_in = incoming(ka**2, 3)
wave_in = np.exp(1j * sites @ k_in)
shell_dirs, shell_wt = sphere_grid(12, 24)
k_out, _, dens = frequency_shell(shell_dirs, ka**2, 0, nn,
                                 np.array([np.eye(3)] * 6))
waves_out = np.exp(1j * k_out @ sites.T)
cos_angle = shell_dirs @ (k_in / np.linalg.norm(k_in))


def t_matrix_rates(dm, df):
    """Total and transport brackets from all orders of scattering."""
    v = mass_matrix(dm, ka**2) + spring_matrix(df)
    t = v @ np.linalg.inv(np.eye(7) - g_example @ v)
    extinction = -(wave_in.conj() @ t @ wave_in).imag
    p = np.pi * shell_wt * dens * abs(waves_out.conj() @ t @ wave_in)**2
    assert abs(np.sum(p) / extinction - 1) < 1e-5
    unit = ka**5 / (4 * np.pi)
    return np.array([np.sum(p), np.sum(p * (1 - cos_angle))]) / unit


def swap_share(plus, minus):
    return (plus - minus) / (plus + minus)


t_plus, t_minus = t_matrix_rates(m, f), t_matrix_rates(m, -f)
t_share = swap_share(t_plus, t_minus)
scalar_share = (4 * m * f / 3) / total_bracket


# isotropic elastic solid with longitudinal and transverse modes; the defect
# scales both elastic constants by 1+f over a volume of 2 Omega0
def elastic_solid(dm, df):
    n_out, w_out = sphere_grid(8, 16)
    mu = n_out[:, 2]
    sin_t = np.sqrt(1 - mu**2)
    e_phi = np.stack([-n_out[:, 1], n_out[:, 0], 0 * mu], -1) / sin_t[:, None]
    e_theta = np.cross(e_phi, n_out)
    n_in = np.array([0.0, 0.0, 1.0])
    cl2, ct2 = speeds**2
    out, back = np.zeros(2), np.zeros((2, 2))
    for s, e in [(0, n_in), (1, np.eye(3)[0]), (1, np.eye(3)[1])]:
        for s2, e2 in [(0, n_out), (1, e_theta), (1, e_phi)]:
            stiff = ((cl2 - 2 * ct2) * (n_in @ e) * np.sum(n_out * e2, 1)
                     + ct2 * (mu * (e2 @ e) + (e2 @ n_in) * (n_out @ e)))
            amp = -dm * (e2 @ e) + 2 * df * stiff / (speeds[s] * speeds[s2])
            p = w_out * amp**2 * (v_mean / speeds[s2])**3 / degeneracy[s]
            out[s] += np.sum(p)
            back[s, s2] += np.sum(p * mu)
    drift = np.linalg.solve(np.diag(out) - back, speeds)
    conductance = np.sum(degeneracy / speeds**2 * drift)
    return out, 1 / conductance


out_plus, res_plus = elastic_solid(m, f)
out_minus, res_minus = elastic_solid(m, -f)
assert np.max(abs(out_plus / out_minus - 1)) < 1e-10
elastic_share = swap_share(res_plus, res_minus)

# rough sizes of other neglected effects. The lattice cross term is a Born value;
# for this heavy atom multiple scattering makes the real effect much larger: at
# 4 THz the full T matrix gives total brackets of about 18.5 (f = -0.1) and 9.5
# (f = +0.1). The strain estimate is for a single bond; the 1/R^3 strain field
# farther out is not modelled and can bring a mass-spring cross term back into
# the total rate, even at long wavelength.
bond_strain, gruneisen = 0.02, 1.0
f_strain = (1 + bond_strain)**(-6 * gruneisen) - 1
anharmonic_coefficient, temperature = 1e-19, 300.0
rate_anharmonic = anharmonic_coefficient * omega**2 * temperature


def lattice_cross(frequency):
    x = 2 * np.pi * frequency * spacing / v_mean
    return -m * f * x**2 / 3


print("VECTOR LATTICE, RANDOM DEFECTS (normalized cross term)")
print(f"inversion-symmetric, net, ka=0.10: {net_sym:.2e}")
print(f"inversion-symmetric, net, ka=0.05: {net_sym_half:.2e}")
print(f"inversion-symmetric, absolute, ka=0.10: {abs_sym:.3f}")
print(f"no inversion, net, ka=0.10: {net_lop:.2e}")
print(f"no inversion, net, ka=0.05: {net_lop_half:.2e}")
print(f"pinned to fixed frame, net, ka=0.10: {net_pin:.3f}")
print("EXAMPLE INPUTS (rough)")
print(f"mass change m = {m:.2f}, spring change f = {f:.2f}")
print(f"defect fraction = {100 * fraction:.1f} %")
print(f"defect density = {fraction / volume * 1e-6:.2e} cm^-3")
print(f"volume per atom = {volume * 1e27:.3f} nm^3")
print(f"lattice spacing of model = {spacing * 1e9:.4f} nm")
print(f"sound speeds L, T = {speeds[0]/1e3:.1f}, {speeds[1]/1e3:.1f} km/s")
print(f"mean sound speed v = {v_mean / 1e3:.3f} km/s")
print(f"frequency = {freq / 1e12:.1f} THz")
print(f"phonon energy = {const.h * freq / const.e * 1e3:.2f} meV")
print(f"omega a / v = {ka:.4f}")
print("BORN RESULTS, SCALAR MODEL")
for angle in (0, 90, 180):
    value = (-m + 2 * f * np.cos(np.radians(angle)))**2
    print(f"|W/(M w^2)|^2 at {angle} deg = {value:.3f}")
print(f"mass term m^2 = {m**2:.4f}")
print(f"force term 4f^2/3 = {4 * f**2 / 3:.4f}")
print(f"transport cross term 4mf/3 = {4 * m * f / 3:.4f}")
print(f"total bracket = {total_bracket:.4f}")
print(f"transport bracket = {transport_bracket:.4f}")
print(f"transport bracket, Boltzmann solver = {boltzmann_rate:.4f}")
print(f"rate prefactor = {prefactor:.3e} s^-1")
print(f"total rate = {rate_total:.3e} s^-1")
print(f"transport rate = {rate_transport:.3e} s^-1")
print(f"mean free path, total = {v_mean / rate_total * 1e6:.1f} um")
print(f"mean free path, transport = {v_mean / rate_transport * 1e6:.1f} um")
print("NEGLECTED EFFECTS")
print(f"lattice cross term in bracket, Born only, 1 THz = {lattice_cross(1e12):.4f}")
print(f"lattice cross term in bracket, Born only, 4 THz = {lattice_cross(4e12):.4f}")
print(f"T-matrix total bracket = {t_plus[0]:.4f}")
print(f"T-matrix transport bracket = {t_plus[1]:.4f}")
print(f"sign-swap share, total, T matrix = {t_share[0]:.4f}")
print(f"sign-swap share, transport, T matrix = {t_share[1]:.4f}")
print(f"sign-swap share, transport, scalar Born = {scalar_share:.4f}")
print(f"sign-swap share, resistance, L+T elastic = {elastic_share:.4f}")
print(f"elastic total brackets L, T = {out_plus[0]:.4f}, {out_plus[1]:.4f}")
print(f"rough bond strain = {100 * bond_strain:.1f} %")
print(f"rough Grueneisen parameter = {gruneisen:.1f}")
print(f"spring change from that strain = {f_strain:.3f}")
print(f"rough anharmonic coefficient = {anharmonic_coefficient:.1e} s/K")
print(f"anharmonic rate at {temperature:.0f} K = {rate_anharmonic:.2e} s^-1")
print(f"anharmonic / defect total rate = {rate_anharmonic/rate_total:.2f}")
print("tests ok")
```

It prints:

```
VECTOR LATTICE, RANDOM DEFECTS (normalized cross term)
inversion-symmetric, net, ka=0.10: -2.39e-03
inversion-symmetric, net, ka=0.05: -5.97e-04
inversion-symmetric, absolute, ka=0.10: 0.816
no inversion, net, ka=0.10: -2.38e-03
no inversion, net, ka=0.05: -5.96e-04
pinned to fixed frame, net, ka=0.10: -0.983
EXAMPLE INPUTS (rough)
mass change m = 1.60, spring change f = -0.10
defect fraction = 1.0 %
defect density = 5.00e+20 cm^-3
volume per atom = 0.020 nm^3
lattice spacing of model = 0.2714 nm
sound speeds L, T = 9.0, 5.4 km/s
mean sound speed v = 5.974 km/s
frequency = 1.0 THz
phonon energy = 4.14 meV
omega a / v = 0.2855
BORN RESULTS, SCALAR MODEL
|W/(M w^2)|^2 at 0 deg = 3.240
|W/(M w^2)|^2 at 90 deg = 2.560
|W/(M w^2)|^2 at 180 deg = 1.960
mass term m^2 = 2.5600
force term 4f^2/3 = 0.0133
transport cross term 4mf/3 = -0.2133
total bracket = 2.5733
transport bracket = 2.3600
transport bracket, Boltzmann solver = 2.3600
rate prefactor = 1.164e+08 s^-1
total rate = 2.994e+08 s^-1
transport rate = 2.746e+08 s^-1
mean free path, total = 19.9 um
mean free path, transport = 21.8 um
NEGLECTED EFFECTS
lattice cross term in bracket, Born only, 1 THz = 0.0043
lattice cross term in bracket, Born only, 4 THz = 0.0696
T-matrix total bracket = 2.8170
T-matrix transport bracket = 2.5898
sign-swap share, total, T matrix = 0.0121
sign-swap share, transport, T matrix = -0.0674
sign-swap share, transport, scalar Born = -0.0829
sign-swap share, resistance, L+T elastic = -0.0705
elastic total brackets L, T = 2.5741, 2.5828
rough bond strain = 2.0 %
rough Grueneisen parameter = 1.0
spring change from that strain = -0.112
rough anharmonic coefficient = 1.0e-19 s/K
anharmonic rate at 300 K = 1.18e+09 s^-1
anharmonic / defect total rate = 3.96
tests ok
```
